# Biquadratic threshold between tetracritical and bicritical points in strained ferroelectric films: a numerical check

```python
"""
Result under test: a clamped (001) ferroelectric film with quartic energy
    f = A x + C y + B x^2 + D y^2 + G x y,  x = P1^2+P2^2 (P1=P2), y = P3^2
has a tetracritical point with an r phase if |G| < 2 sqrt(B D), and a
bicritical point with a first-order c-aa line if G > 2 sqrt(B D).
Symbols: u misfit strain, tau = T - theta, a11, a12 free-crystal quartic
coefficients, Q electrostriction, s compliances, g = G / (2 sqrt(B D)).
Phases: c (0,0,P3), aa (P,P,0), r (P,P,P3), a (P,0,0), para (0,0,0).
All quantities are in SI units inside the program.
P is uniform in every state, and stability and metastability are meant
against uniform changes of P only. With the parameters below, a film as
thick as THICKNESS has uniform aa states, and a uniform r state in the middle
of its window, that are unstable to modulations of P.
The reference energy film_energy solves the elastic problem directly.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough round parameters, perovskite titanate regime
ALPHA, THETA = 4.0e5, 750.0
A11 = -0.5e8
Q11, Q12, Q44 = 0.09, -0.03, 0.07
S11, S12, S44 = 8e-12, -3e-12, 9e-12
A12_LOW, A12_HIGH = 7e8, 9e8
TAU = -30.0
A111, A112, A123 = 3e8, 6e8, -40e8      # sextic terms, neglected in theory
SCREENING, THICKNESS = 0.01e-9, 100e-9  # effective screening length, film
EXPANSION_MISMATCH = 3e-6               # 1/K
GRADIENT = 1e-10                        # J m^3/C^2

COMPLIANCE = np.array([[S11, S12, 0], [S12, S11, 0], [0, 0, S44]])
STIFFNESS = np.linalg.inv(COMPLIANCE)


def film_energy(P, u, tau, a12, sextic=False, depol=0.0):
    """Gibbs energy plus stress*strain at fixed in-plane strain."""
    p1, p2, p3 = P[0]**2, P[1]**2, P[2]**2
    landau = (ALPHA * tau * (p1 + p2 + p3) + A11 * (p1**2 + p2**2 + p3**2)
              + a12 * (p1 * p2 + p2 * p3 + p1 * p3) + depol * p3)
    if sextic:
        landau += (A111 * (p1**3 + p2**3 + p3**3) + A123 * p1 * p2 * p3
                   + A112 * (p1**2 * (p2 + p3) + p2**2 * (p1 + p3)
                             + p3**2 * (p1 + p2)))
    spontaneous = np.array([Q11 * p1 + Q12 * (p2 + p3),
                            Q11 * p2 + Q12 * (p1 + p3), Q44 * P[0] * P[1]])
    strain = np.array([u, u, 0.0])
    stress = STIFFNESS @ (strain - spontaneous)
    gibbs = (landau - 0.5 * stress @ COMPLIANCE @ stress
             - stress @ spontaneous)
    return gibbs + stress @ strain


STARTS = [(0.1, 0.12, 2.0), (1.5, 1.4, 0.1), (1.2, 1.1, 1.3),
          (2.0, 0.1, 0.12), (0.3, 0.25, 0.2)]


def global_minimum(u, tau, a12, **options):
    def scaled(p):
        return film_energy(0.1 * p, u, tau, a12, **options) / 1e5
    runs = [minimize(scaled, np.array(s), method="BFGS",
                     options={"gtol": 1e-6}) for s in STARTS]
    best = min(runs, key=lambda run: run.fun)
    return 0.1 * np.abs(best.x)


def phase(u, tau, a12, **options):
    on = global_minimum(u, tau, a12, **options) > 0.01
    in_plane = int(on[0]) + int(on[1])
    names = {(0, False): "para", (0, True): "c", (1, False): "a",
             (1, True): "ac", (2, False): "aa", (2, True): "r"}
    return names[(in_plane, bool(on[2]))]


def quartic(a12):
    s_sum = S11 + S12
    B = (A11 / 2 + a12 / 4 + (Q11 + Q12)**2 / (4 * s_sum)
         + Q44**2 / (8 * S44))
    D = A11 + Q12**2 / s_sum
    G = a12 + Q12 * (Q11 + Q12) / s_sum
    return B, D, G


K_IN = (Q11 + Q12) / (S11 + S12) / ALPHA   # slope of para-aa line, K
K_OUT = 2 * Q12 / (S11 + S12) / ALPHA      # slope of para-c line, K


def quadratic(u, tau):
    return ALPHA * (tau - K_IN * u), ALPHA * (tau - K_OUT * u)


def ratio(a12):
    B, D, G = quartic(a12)
    return G / (2 * np.sqrt(B * D))


def stability_limits(a12, tau):
    """Strains at which c and aa, respectively, lose stability."""
    B, D, G = quartic(a12)
    r_d, r_b = G / (2 * D), G / (2 * B)
    return (tau * (1 - r_d) / (K_IN - r_d * K_OUT),
            tau * (1 - r_b) / (K_OUT - r_b * K_IN))


def equal_depth_strain(a12, tau):
    B, D, _ = quartic(a12)
    return (tau * (np.sqrt(D) - np.sqrt(B))
            / (K_IN * np.sqrt(D) - K_OUT * np.sqrt(B)))


def mixed_state(u, tau, a12):
    B, D, G = quartic(a12)
    A, C = quadratic(u, tau)
    det = 4 * B * D - G**2
    x, y = (G * C - 2 * D * A) / det, (G * A - 2 * B * C) / det
    assert x > 0 and y > 0
    return np.array([np.sqrt(x / 2), np.sqrt(x / 2), np.sqrt(y)])


def pure_state(name, u, tau, a12):
    B, D, _ = quartic(a12)
    A, C = quadratic(u, tau)
    if name == "c":
        return np.array([0, 0, np.sqrt(-C / (2 * D))])
    return np.array([1, 1, 0]) * np.sqrt(-A / (4 * B))


def derivatives(P, u, tau, a12, h=1e-3):
    """Finite-difference gradient and Hessian eigenvalues."""
    def energy(p):
        return film_energy(p, u, tau, a12)
    e = np.eye(3) * h
    grad = np.array([(energy(P + v) - energy(P - v)) / (2 * h) for v in e])
    hess = np.array([[(energy(P + v + w) - energy(P + v - w)
                       - energy(P - v + w) + energy(P - v - w)) / (4 * h * h)
                      for w in e] for v in e])
    return grad, np.linalg.eigvalsh(hess)


# Reduced energy against the elastic definition, at random states
rng = np.random.default_rng(3)
for _ in range(20):
    p, p3 = rng.uniform(0, 0.5, 2)
    u, tau, a12 = rng.uniform(-0.01, 0.01), rng.uniform(-99, 99), 8e8
    B, D, G = quartic(a12)
    A, C = quadratic(u, tau)
    x, y = 2 * p * p, p3 * p3
    reduced = A * x + C * y + B * x * x + D * y * y + G * x * y
    direct = (film_energy([p, p, p3], u, tau, a12)
              - film_energy([0, 0, 0], u, tau, a12))
    assert abs(reduced - direct) < 1e-9 * (abs(A * x) + B * x * x + 1e6)


# Threshold found from the definition alone, without reduced coefficients
def ray_depth(direction, u, a12):
    d = np.array(direction) / np.linalg.norm(direction)
    run = minimize_scalar(lambda r: film_energy(r * d, u, TAU, a12),
                          bounds=(0, 0.6), method="bounded",
                          options={"xatol": 1e-9})
    return run.fun


def numerical_coexistence(a12):
    return brentq(lambda u: ray_depth([0, 0, 1], u, a12)
                  - ray_depth([1, 1, 0], u, a12), 0, 8e-4, xtol=1e-14)


def mixing_cost(a12):
    u = numerical_coexistence(a12)
    return (ray_depth([1, 1, np.sqrt(2)], u, a12)
            - ray_depth([0, 0, 1], u, a12))


a12_numeric = brentq(mixing_cost, 6e8, 9.3e8, xtol=1e2)
D0 = quartic(0.0)[1]
b0, g0 = quartic(0.0)[0], quartic(0.0)[2]
a12_critical = max(np.roots([1, 2 * g0 - D0, g0**2 - 4 * b0 * D0]).real)
assert abs(a12_numeric / a12_critical - 1) < 1e-5

# Condition for aa rather than a
a12_aa_limit = (2 * A11 + (Q11 - Q12)**2 / (S11 - S12)
                - Q44**2 / (2 * S44))
assert phase(1e-3, TAU, 0.95 * a12_aa_limit) == "aa"
assert phase(1e-3, TAU, 1.05 * a12_aa_limit) == "a"
assert A12_LOW < a12_critical < A12_HIGH < a12_aa_limit

# Phases above theta are the same in both films
for a12 in (A12_LOW, A12_HIGH):
    assert phase(0.0, 10.0, a12) == "para"
    assert phase(1e-3, 10.0, a12) == "aa"
    assert phase(-1e-3, 10.0, a12) == "c"

# Tetracritical film: r window and its edges, at two temperatures
for tau in (TAU, 2 * TAU):
    left, right = stability_limits(A12_LOW, tau)
    step = 0.1 * (right - left)
    assert step > 0
    found = [phase(v, tau, A12_LOW) for v in
             (left - step, left + step, right - step, right + step)]
    assert found == ["c", "r", "r", "aa"], found
r_left, r_right = stability_limits(A12_LOW, TAU)
u_mid = 0.5 * (r_left + r_right)
P_r = mixed_state(u_mid, TAU, A12_LOW)
assert np.allclose(P_r, global_minimum(u_mid, TAU, A12_LOW), atol=2e-4)
assert derivatives(P_r, u_mid, TAU, A12_LOW)[1][0] > 0

# Negative coupling: r reaches beyond the line A = 0
assert -1 < ratio(2e8) < 0 and quadratic(-1.1e-3, TAU)[0] > 0
assert phase(-1.1e-3, TAU, 2e8) == "r"

# Bicritical film: jump, metastability limits, saddle
u_co = equal_depth_strain(A12_HIGH, TAU)
assert abs(u_co / numerical_coexistence(A12_HIGH) - 1) < 1e-5
assert phase(0.98 * u_co, TAU, A12_HIGH) == "c"
assert phase(1.02 * u_co, TAU, A12_HIGH) == "aa"
c_end, aa_end = stability_limits(A12_HIGH, TAU)
assert aa_end < u_co < c_end
for name, end, sign in (("c", c_end, -1), ("aa", aa_end, 1)):
    for shift, stable in ((0.03 * sign, True), (-0.03 * sign, False)):
        v = end * (1 + shift)
        state = pure_state(name, v, TAU, A12_HIGH)
        lowest = derivatives(state, v, TAU, A12_HIGH, 1e-4)[1][0]
        assert (lowest > 0) == stable
P_saddle = mixed_state(u_co, TAU, A12_HIGH)
slope, curvatures = derivatives(P_saddle, u_co, TAU, A12_HIGH, 1e-4)
assert np.max(np.abs(slope)) < 1e2 and curvatures[0] < 0 < curvatures[1]


# Mixed-state energy relative to the pure states, on both sides
def mixing_energy(a12):
    u = equal_depth_strain(a12, TAU)
    D, C, g = quartic(a12)[1], quadratic(u, TAU)[1], ratio(a12)
    depth = C**2 / (4 * D)
    formula = depth * (g - 1) / (g + 1)
    direct = (film_energy(mixed_state(u, TAU, a12), u, TAU, a12)
              - film_energy(pure_state("c", u, TAU, a12), u, TAU, a12))
    assert abs(formula - direct) < 1e-6 * depth
    return depth, direct


depth_low, gain_low = mixing_energy(A12_LOW)
depth_high, barrier = mixing_energy(A12_HIGH)
assert gain_low < 0 < barrier


# Neglected sextic terms: shifted stability limits
def sextic_limits(a12, scale=1.0):
    B, D, G = quartic(a12)
    in3, out3 = scale * (A111 + A112) / 4, scale * A111
    xxy, xyy = scale * (A112 / 2 + A123 / 4), scale * A112

    def amplitude(lin, quad, cub):
        return -2 * lin / (2 * quad + np.sqrt(4 * quad**2 - 12 * cub * lin))

    def c_test(u):
        A, C = quadratic(u, TAU)
        y = amplitude(C, D, out3)
        return A + G * y + xyy * y * y

    def aa_test(u):
        A, C = quadratic(u, TAU)
        x = amplitude(A, B, in3)
        return C + G * x + xxy * x * x
    return (brentq(c_test, -2e-4, 9e-4, xtol=1e-14),
            brentq(aa_test, -2e-4, 9e-4, xtol=1e-14))


assert np.allclose(sextic_limits(A12_LOW, 0.0), (r_left, r_right), rtol=1e-6)
six_left, six_right = sextic_limits(A12_LOW)
step = 0.15 * (six_right - six_left)
found = [phase(v, TAU, A12_LOW, sextic=True) for v in
         (six_left - step, six_left + step, six_right - step,
          six_right + step)]
assert found == ["c", "r", "r", "aa"], found
six_c_end, six_aa_end = sextic_limits(A12_HIGH)
assert six_aa_end < six_c_end

# Imperfect screening moves the multicritical point but not its type
depol = SCREENING / (2 * epsilon_0 * THICKNESS)
u_shift = -depol / ALPHA / (K_IN - K_OUT)
tau_shift = K_IN * u_shift
assert phase(u_shift, tau_shift + 2, A12_LOW, depol=depol) == "para"
assert phase(u_shift + u_mid, tau_shift + TAU, A12_LOW, depol=depol) == "r"
assert phase(u_shift + 0.98 * u_co, tau_shift + TAU, A12_HIGH,
             depol=depol) == "c"
assert phase(u_shift + 1.02 * u_co, tau_shift + TAU, A12_HIGH,
             depol=depol) == "aa"

# Thermal strain drift and out-of-plane fluctuation size in the c phase;
# the in-plane components are softer there and fluctuate more. The estimate
# uses the stiffness of a uniform clamped film at all wavelengths and omits
# long-range dipolar forces.
drift = EXPANSION_MISMATCH * abs(TAU)
P_c = pure_state("c", u_co, TAU, A12_HIGH)[2]
P_aa = np.linalg.norm(pure_state("aa", u_co, TAU, A12_HIGH))
xi = np.sqrt(GRADIENT / (4 * abs(quadratic(u_co, TAU)[1])))
correlation = (k_boltzmann * (THETA + TAU) * np.exp(-1)
               / (4 * np.pi * GRADIENT * xi))

print(f"alpha = {ALPHA:.1e} J m/(C^2 K), theta = {THETA:.0f} K")
print(f"free-crystal a11 = {A11/1e8:.2f} e8 J m^5/C^4")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44 = {S11*1e12:.0f}, {S12*1e12:.0f}, "
      f"{S44*1e12:.0f} e-12 m^2/N")
print(f"para-aa line slope dT/du = {K_IN/100:.1f} K per % strain")
print(f"para-c line slope dT/du = {K_OUT/100:.1f} K per % strain")
print(f"critical a12, formula = {a12_critical/1e8:.4f} e8 J m^5/C^4")
print(f"critical a12, direct search = {a12_numeric/1e8:.4f} e8 J m^5/C^4")
print(f"largest a12 for aa phase = {a12_aa_limit/1e8:.3f} e8 J m^5/C^4")
for label, a12 in (("film 1", A12_LOW), ("film 2", A12_HIGH)):
    B, D, G = quartic(a12)
    print(f"{label}: a12 = {a12/1e8:.1f} e8 J m^5/C^4")
    print(f"{label}: B, D, G = {B/1e8:.3f}, {D/1e8:.3f}, {G/1e8:.3f} "
          "e8 J m^5/C^4")
    print(f"{label}: threshold 2 sqrt(BD) = {2*np.sqrt(B*D)/1e8:.3f} "
          "e8 J m^5/C^4")
    print(f"{label}: g = {ratio(a12):.4f} (dimensionless)")
print(f"working temperature = {THETA+TAU:.0f} K, T - theta = {TAU:.0f} K")
print(f"film 1: c-r edge at u = {100*r_left:.4f} %")
print(f"film 1: r-aa edge at u = {100*r_right:.4f} %")
print(f"film 1: r window width = {100*(r_right-r_left):.4f} %")
print(f"film 1: window middle u = {100*u_mid:.4f} %")
print(f"film 1: in-plane P there = {100*np.hypot(P_r[0], P_r[1]):.2f} "
      "uC/cm^2")
print(f"film 1: P3 there = {100*P_r[2]:.2f} uC/cm^2")
print("film 1: equal-depth strain u = "
      f"{100*equal_depth_strain(A12_LOW, TAU):.4f} %")
print(f"film 1: pure-state depth there = {depth_low/1e3:.2f} kJ/m^3")
print(f"film 1: r minus pure energy there = {gain_low/1e3:.2f} kJ/m^3")
print(f"film 2: first-order c-aa line at u = {100*u_co:.4f} %")
print(f"film 2: aa metastable down to u = {100*aa_end:.4f} %")
print(f"film 2: c metastable up to u = {100*c_end:.4f} %")
print(f"film 2: P3 of c at coexistence = {100*P_c:.2f} uC/cm^2")
print(f"film 2: P of aa at coexistence = {100*P_aa:.2f} uC/cm^2")
print(f"film 2: pure-state depth = {depth_high/1e3:.2f} kJ/m^3")
print(f"film 2: quartic uniform switching barrier = {barrier/1e3:.2f} kJ/m^3")
print(f"sextic a111, a112, a123 = {A111/1e8:.0f}, {A112/1e8:.0f}, "
      f"{A123/1e8:.0f} e8 J m^9/C^6")
print(f"film 1 with sextic: r from {100*six_left:.4f} to "
      f"{100*six_right:.4f} %")
print(f"film 2 with sextic: aa limit {100*six_aa_end:.4f}, "
      f"c limit {100*six_c_end:.4f} %")
print(f"screening length = {SCREENING*1e9:.2f} nm, film thickness = "
      f"{THICKNESS*1e9:.0f} nm")
print(f"imperfect screening lowers para-c line by {depol/ALPHA:.1f} K")
print(f"multicritical point moves by {100*u_shift:.4f} % and "
      f"{tau_shift:.1f} K")
print(f"expansion mismatch = {EXPANSION_MISMATCH:.0e} 1/K")
print(f"thermal strain drift over {abs(TAU):.0f} K = {100*drift:.4f} %")
print(f"gradient coefficient = {GRADIENT:.0e} J m^3/C^2")
print(f"film 2: correlation length of out-of-plane P in c = {xi*1e9:.2f} nm")
print("film 2: out-of-plane P correlation at that length / P3^2 = "
      f"{correlation/P_c**2:.3f}")
print("all tests passed")
```

It prints:

```
alpha = 4.0e+05 J m/(C^2 K), theta = 750 K
free-crystal a11 = -0.50 e8 J m^5/C^4
Q11, Q12, Q44 = 0.09, -0.03, 0.07 m^4/C^2
s11, s12, s44 = 8, -3, 9 e-12 m^2/N
para-aa line slope dT/du = 300.0 K per % strain
para-c line slope dT/du = -300.0 K per % strain
critical a12, formula = 8.3367 e8 J m^5/C^4
critical a12, direct search = 8.3367 e8 J m^5/C^4
largest a12 for aa phase = 9.369 e8 J m^5/C^4
film 1: a12 = 7.0 e8 J m^5/C^4
film 1: B, D, G = 3.981, 1.300, 3.400 e8 J m^5/C^4
film 1: threshold 2 sqrt(BD) = 4.550 e8 J m^5/C^4
film 1: g = 0.7473 (dimensionless)
film 2: a12 = 9.0 e8 J m^5/C^4
film 2: B, D, G = 4.481, 1.300, 5.400 e8 J m^5/C^4
film 2: threshold 2 sqrt(BD) = 4.827 e8 J m^5/C^4
film 2: g = 1.1187 (dimensionless)
working temperature = 720 K, T - theta = -30 K
film 1: c-r edge at u = 0.0133 %
film 1: r-aa edge at u = 0.0401 %
film 1: r window width = 0.0268 %
film 1: window middle u = 0.0267 %
film 1: in-plane P there = 10.28 uC/cm^2
film 1: P3 there = 14.14 uC/cm^2
film 1: equal-depth strain u = 0.0273 %
film 1: pure-state depth there = 146.49 kJ/m^3
film 1: r minus pure energy there = -21.18 kJ/m^3
film 2: first-order c-aa line at u = 0.0300 %
film 2: aa metastable down to u = 0.0248 %
film 2: c metastable up to u = 0.0350 %
film 2: P3 of c at coexistence = 17.98 uC/cm^2
film 2: P of aa at coexistence = 13.19 uC/cm^2
film 2: pure-state depth = 135.75 kJ/m^3
film 2: quartic uniform switching barrier = 7.61 kJ/m^3
sextic a111, a112, a123 = 3, 6, -40 e8 J m^9/C^6
film 1 with sextic: r from 0.0105 to 0.0427 %
film 2 with sextic: aa limit 0.0264, c limit 0.0322 %
screening length = 0.01 nm, film thickness = 100 nm
imperfect screening lowers para-c line by 14.1 K
multicritical point moves by -0.0235 % and -7.1 K
expansion mismatch = 3e-06 1/K
thermal strain drift over 30 K = 0.0090 %
gradient coefficient = 1e-10 J m^3/C^2
film 2: correlation length of out-of-plane P in c = 1.72 nm
film 2: out-of-plane P correlation at that length / P3^2 = 0.052
all tests passed
```
